**Fourth-power growth of unwanted deposit on a non-growth surface**

Before nuclei overlap, the deposited volume per unit area is h₄ = (π/6) J G³ n⁴, where J is the nucleation rate per bare area per cycle, G the radial growth per cycle and n the cycle number. The program asserts this law by integrating sliced hemispheres over their birth times. It also asserts that the full Poisson result lies between h₄(1 − 13a/35) and h₄, with a = πJG²n³/3, at 50 cycle numbers from 20 to 1000. A spatial simulation of randomly placed hemispheres agrees with the full result within four standard errors at 200, 400 and 800 cycles, and gives a growth exponent of 3.93 between 200 and 400 cycles. In five simulated boxes, removing the births on covered ground leaves the sampled surface unchanged. Further assertions cover whole cycles, a finite birth radius, initial defects and the scatter between small pads. For G = 0.05 nm per cycle and J = 10⁸ cm⁻² per cycle, the output shows a mean unwanted thickness of 0.104 nm after 200 cycles, and a local exponent that falls to 2.83 at 800 cycles as the nuclei merge.

## Verification by program

```python
"""Unwanted deposit on a non-growth surface during cyclic film deposition.
Result under test: h4(n) = (pi/6) J G^3 n^4 before nuclei overlap, where
h = deposited volume per unit surface area (nm), n = number of cycles,
J = nuclei born per bare area per cycle (nm^-2), G = radial growth per cycle (nm).
Overlap parameter: a = pi J G^2 n^3 / 3. The full Poisson result is
h = G n * integral_0^1 [1 - exp(-a (1 - 3x^2 + 2x^3))] dx.
r0 = birth radius (nm), N0 = density of nuclei present at the start (nm^-2).
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad

CM2_IN_NM2 = 1e14
G = 0.05
J_cm = 1e8
J = J_cm / CM2_IN_NM2
n_ex = 200
r0 = 0.3
N0_cm = 1e9
N0 = N0_cm / CM2_IN_NM2
pad_width = 100.0


def h_quartic(n):
    return np.pi / 6 * J * G**3 * n**4


def overlap(n):
    return np.pi * J * G**2 * n**3 / 3


def h_full(n):
    a = overlap(n)
    return G * n * quad(lambda x: -np.expm1(-a * (1 - 3*x**2 + 2*x**3)),
                        0, 1, epsabs=1e-13, epsrel=1e-11)[0]


def h_embryo(n):
    return np.pi * J / (6 * G) * ((r0 + G*n)**4 - r0**4)


def exponent(func, n):
    step = 1e-4
    return np.log(func(n*(1+step)) / func(n*(1-step))) / np.log((1+step)/(1-step))


# Hemisphere volume from circular slices, then accumulation over birth times.
def sliced_volume(radius):
    return quad(lambda z: np.pi * (radius**2 - z**2), 0, radius)[0]


accumulated = quad(lambda t: J * sliced_volume(G*(n_ex-t)), 0, n_ex)[0]
assert abs(accumulated / h_quartic(n_ex) - 1) < 1e-9

# Expected cover at a given height, from ages old enough to reach that height.
for x in (0.0, 0.2, 0.5, 0.9):
    z = x * G * n_ex
    cover = quad(lambda u: J*np.pi*((G*u)**2 - z**2), z/G, n_ex)[0]
    assert abs(cover - overlap(n_ex)*(1 - 3*x**2 + 2*x**3)) < 1e-11

# Leading overlap loss: symbolic coefficient against the full integral.
xs = sp.symbols("x")
loss_coefficient = sp.integrate(sp.expand((1 - 3*xs**2 + 2*xs**3)**2), (xs, 0, 1))
assert loss_coefficient == sp.Rational(13, 35)
c_loss = float(loss_coefficient)
n_small = (1e-3 * 3 / (np.pi*J*G**2))**(1/3)
numerical_loss = (1 - h_full(n_small)/h_quartic(n_small)) / overlap(n_small)
assert abs(numerical_loss - c_loss) < 1e-3
for n in np.linspace(20, 1000, 50):
    ratio = h_full(n) / h_quartic(n)
    assert 1 - c_loss*overlap(n) - 1e-9 <= ratio <= 1 + 1e-9

# Spatial simulation: union of hemispheres in periodic boxes.
rng = np.random.default_rng(7)
box = 1000.0
checkpoints = np.array([200, 400, 800])
n_max = checkpoints[-1]
n_boxes, n_points = 60, 2000
heights = np.zeros((n_boxes, len(checkpoints)))
rejected = 0
born_checked = 0


def squared_distance(first, second):
    result = 0.0
    for axis in range(2):
        d = first[:, None, axis] - second[None, :, axis]
        d -= box * np.round(d / box)
        result = result + d*d
    return result


for b in range(n_boxes):
    count = rng.poisson(J * box**2 * n_max)
    births = np.sort(rng.uniform(0, n_max, count))
    centres = rng.uniform(0, box, (count, 2))
    points = rng.uniform(0, box, (n_points, 2))
    d2 = squared_distance(points, centres)
    for k, n in enumerate(checkpoints):
        radii = G * np.maximum(n - births, 0)
        top2 = np.maximum((radii**2 - d2).max(axis=1), 0)
        heights[b, k] = np.sqrt(top2).mean()
    if b < 5:
        # Only births on bare ground are real; the surface must not change.
        pair = np.sqrt(squared_distance(centres, centres))
        real = np.zeros(count, dtype=bool)
        for i in range(count):
            earlier = np.flatnonzero(real[:i])
            covered = pair[i, earlier] <= G*(births[i] - births[earlier])
            real[i] = not covered.any()
        real_top2 = np.maximum((radii[real]**2 - d2[:, real]).max(axis=1), 0)
        assert np.allclose(real_top2, top2, atol=1e-8, rtol=0)
        rejected += count - real.sum()
        born_checked += count
assert rejected > 100
sim_mean = heights.mean(axis=0)
sim_error = heights.std(axis=0, ddof=1) / np.sqrt(n_boxes)
for k, n in enumerate(checkpoints):
    # Four standard errors: purely statistical tolerance.
    assert abs(sim_mean[k] - h_full(n)) < 4 * sim_error[k]
    assert sim_error[k] / sim_mean[k] < 0.06
sim_exponent = np.log(sim_mean[1]/sim_mean[0]) / np.log(2)
# Sampling noise and slight overlap at 400 cycles set this tolerance.
assert abs(sim_exponent - 4) < 0.35

# Whole cycles: explicit sums for both growth conventions.
late = sum(J*2*np.pi/3*(G*(n_ex-k))**3 for k in range(1, n_ex+1))
early = sum(J*2*np.pi/3*(G*(n_ex-k+1))**3 for k in range(1, n_ex+1))
assert abs(late/h_quartic(n_ex) - (1-1/n_ex)**2) < 1e-11
assert abs(early/h_quartic(n_ex) - (1+1/n_ex)**2) < 1e-11

# Finite birth radius and initial defects.
embryo_sum = quad(lambda u: J*sliced_volume(r0+G*u), 0, n_ex)[0]
assert abs(embryo_sum/h_embryo(n_ex) - 1) < 1e-9
assert abs(exponent(h_embryo, 0.01) - 1) < 0.01
assert abs(exponent(h_embryo, 1e5) - 4) < 0.01
defect_ratio = N0*sliced_volume(G*n_ex) / accumulated
assert abs(defect_ratio - 4*N0/(J*n_ex)) < 1e-9


def h_with_defects(n):
    return h_quartic(n) + N0*2*np.pi/3*(G*n)**3


# Fluctuation on small pads: random number and random ages of nuclei.
pad_number = J * pad_width**2 * n_ex
pad_formula = np.sqrt(16 / (7*pad_number))
n_pads = 200000
counts = rng.poisson(pad_number, n_pads)
owner = np.repeat(np.arange(n_pads), counts)
ages = rng.uniform(0, n_ex, counts.sum())
volumes = np.bincount(owner, weights=2*np.pi/3*(G*ages)**3, minlength=n_pads)
pad_simulated = volumes.std() / volumes.mean()
assert abs(pad_simulated/pad_formula - 1) < 0.02
assert abs(volumes.mean()/pad_width**2/h_quartic(n_ex) - 1) < 0.02

# Cycle number up to which the overlap loss is guaranteed to be at most 5 %.
n_five = (0.05/c_loss * 3/(np.pi*J*G**2))**(1/3)
assert h_full(n_five)/h_quartic(n_five) >= 0.95
n_overlap = (3/(np.pi*J*G**2))**(1/3)

growth_film = G * n_ex
h_ex = h_full(n_ex)
selectivity = (growth_film-h_ex) / (growth_film+h_ex)

print(f"Radial growth G: {G:.2f} nm/cycle")
print(f"Nucleation rate J: {J_cm:.1e} cm^-2/cycle = {J:.1e} nm^-2/cycle")
print(f"Example cycle number: {n_ex} cycles")
print(f"Nuclei born per area (no exclusion): {J_cm*n_ex:.2e} cm^-2")
print(f"Largest nucleus radius = growth-surface film: {growth_film:.2f} nm")
print(f"Overlap parameter a: {overlap(n_ex):.5f}")
print(f"Covered fraction: {100*(-np.expm1(-overlap(n_ex))):.3f} %")
print(f"Quartic law h4: {h_quartic(n_ex):.5f} nm")
print(f"h4 as volume per area: {h_quartic(n_ex)*1e-7:.3e} cm^3/cm^2")
print(f"Full result h: {h_ex:.5f} nm")
print(f"Selectivity (film-h)/(film+h): {selectivity:.4f}")
for n in (100, 200, 400, 800):
    print(f"n={n} cycles: a={overlap(n):.4f}, h4={h_quartic(n):.5f} nm, "
          f"h={h_full(n):.5f} nm, h/h4={h_full(n)/h_quartic(n):.4f}, "
          f"local exponent={exponent(h_full, n):.3f}")
for k, n in enumerate(checkpoints):
    print(f"Simulation n={n}: h={sim_mean[k]:.4f} +/- {sim_error[k]:.4f} nm")
print(f"Simulated exponent, 200 to 400 cycles: {sim_exponent:.2f}")
print(f"Births on covered ground: {rejected} of {born_checked}")
print(f"Overlap-loss coefficient: {loss_coefficient} = {c_loss:.5f}")
print(f"Same coefficient from full integral: {numerical_loss:.5f}")
print(f"Overlap loss guaranteed <= 5 % up to: {n_five:.1f} cycles")
print(f"Actual h/h4 there: {h_full(n_five)/h_quartic(n_five):.4f}")
print(f"Cycle number at a=1: {n_overlap:.1f} cycles")
print("Neglected effects at the example cycle number:")
print(f"Overlap: {100*(h_ex/h_quartic(n_ex)-1):.2f} %")
print(f"Whole cycles, growth after birth cycle: {100*(late/h_quartic(n_ex)-1):.2f} %")
print(f"Whole cycles, growth in birth cycle: {100*(early/h_quartic(n_ex)-1):.2f} %")
print(f"Birth radius r0: {r0:.2f} nm; r0/G: {r0/G:.1f} cycles")
print(f"Birth-radius change: {100*(h_embryo(n_ex)/h_quartic(n_ex)-1):.2f} %")
for n in (1, 10, 200):
    print(f"Exponent with birth radius, n={n}: {exponent(h_embryo, n):.3f}")
print(f"Initial defect density N0: {N0_cm:.1e} cm^-2")
print(f"Initial-defect change: {100*defect_ratio:.2f} %")
print(f"Exponent with initial defects: {exponent(h_with_defects, n_ex):.3f}")
print(f"Pad width: {pad_width:.0f} nm; mean nuclei per pad: {pad_number:.2f}")
print(f"Pad relative standard deviation, formula: {pad_formula:.3f}")
print(f"Pad relative standard deviation, simulation: {pad_simulated:.3f}")
print("OK")
```

Running it gives:

```
Radial growth G: 0.05 nm/cycle
Nucleation rate J: 1.0e+08 cm^-2/cycle = 1.0e-06 nm^-2/cycle
Example cycle number: 200 cycles
Nuclei born per area (no exclusion): 2.00e+10 cm^-2
Largest nucleus radius = growth-surface film: 10.00 nm
Overlap parameter a: 0.02094
Covered fraction: 2.073 %
Quartic law h4: 0.10472 nm
h4 as volume per area: 1.047e-08 cm^3/cm^2
Full result h: 0.10391 nm
Selectivity (film-h)/(film+h): 0.9794
n=100 cycles: a=0.0026, h4=0.00654 nm, h=0.00654 nm, h/h4=0.9990, local exponent=3.997
n=200 cycles: a=0.0209, h4=0.10472 nm, h=0.10391 nm, h/h4=0.9923, local exponent=3.977
n=400 cycles: a=0.1676, h4=1.67552 nm, h=1.57589 nm, h/h4=0.9405, local exponent=3.819
n=800 cycles: a=1.3404, h4=26.80826 nm, h=17.24086 nm, h/h4=0.6431, local exponent=2.833
Simulation n=200: h=0.1041 +/- 0.0029 nm
Simulation n=400: h=1.5884 +/- 0.0198 nm
Simulation n=800: h=17.3781 +/- 0.0971 nm
Simulated exponent, 200 to 400 cycles: 3.93
Births on covered ground: 998 of 4025
Overlap-loss coefficient: 13/35 = 0.37143
Same coefficient from full integral: 0.37133
Overlap loss guaranteed <= 5 % up to: 371.9 cycles
Actual h/h4 there: 0.9518
Cycle number at a=1: 725.6 cycles
Neglected effects at the example cycle number:
Overlap: -0.77 %
Whole cycles, growth after birth cycle: -1.00 %
Whole cycles, growth in birth cycle: 1.00 %
Birth radius r0: 0.30 nm; r0/G: 6.0 cycles
Birth-radius change: 12.55 %
Exponent with birth radius, n=1: 1.242
Exponent with birth radius, n=10: 2.550
Exponent with birth radius, n=200: 3.883
Initial defect density N0: 1.0e+09 cm^-2
Initial-defect change: 20.00 %
Exponent with initial defects: 3.833
Pad width: 100 nm; mean nuclei per pad: 2.00
Pad relative standard deviation, formula: 1.069
Pad relative standard deviation, simulation: 1.071
OK
```
